## A wrong Henry constant from the star function

**Lecturer:** The attempt you have brought is wrong. State its premises, and we will find the faulty line.

**Student:** One structureless solute particle sits in a classical, uniform solvent of number density $\rho$, with $\beta=1/k_BT$. The spherical solute–solvent pair potential $u$ contains an attractive tail $u_a$. Let $g=1+h$ be the solute–solvent pair distribution, $\gamma$ the indirect correlation function and $c_v$ the direct correlation function of the pure solvent. The Ornstein–Zernike equation and my closure for the bridge function $B$ are

$$\gamma(r)=\rho\int c_v(|\mathbf r-\mathbf r'|)\,h(r')\,d^3r',\qquad g=e^{-\beta u+\gamma+B},\tag{1}$$

$$B=b(s)=\ln(1+s)-s,\qquad s=\gamma-\beta u_a>-1.\tag{2}$$

For nitrogen in liquid methane at 110 K I take a model with assumed parameters. The solvent consists of hard spheres of diameter $\sigma$ = 0.36 nm at $\rho$ = 16 nm⁻³, with the Percus–Yevick $c_v$. The solute has a hard core for $r<\sigma$, and $u=u_a$ outside it. The tail equals $-\varepsilon$ out to 1.5 $\sigma$, core included, and zero beyond, with $\varepsilon/k_B$ = 90 K.

The Henry constant, fugacity over mole fraction at infinite dilution, is $K_H=\rho k_BT\,e^{\beta\mu_{ex}}$, where $\mu_{ex}$ is the solute's excess chemical potential.

**Lecturer:** Now the wrong attempt.

**Student:** The closure is local, so I wrote the star-function formula as

$$\beta\mu_{ex}=\rho\int\left[\gamma+B-h+\tfrac12h\gamma+hB\right]d^3r-S^*,\tag{3}$$

$$S^*_{\rm wrong}=\rho\int\frac h\gamma\left[\int_0^\gamma b(x)\,dx\right]d^3r.\tag{4}$$

The closure reduces to $h=-1$ inside the core and $h=s$ outside. Solving the resulting linear problem and inserting the solution gives the values you call wrong: $\beta\mu_{ex}$ = −1.83 and $K_H$ = 3.92 MPa. But I did keep the tail in $B$. What gives the error away?

**Lecturer:** Kirkwood's charging integral, in which $u_\lambda$ grows from zero to $u$:

$$\beta\mu_{ex}=\rho\int_0^1d\lambda\int g_\lambda\,\partial_\lambda(\beta u_\lambda)\,d^3r.\tag{5}$$

Remove the core, leaving a well of volume $V$ and reduced depth $w=\beta\varepsilon$ = 0.818. Let $\rho\to0$, so that $\gamma\to0$. Deepening the well linearly gives $g_\lambda=1+\lambda w$ inside it, and (5) yields

$$\frac{\beta\mu_{ex}}{\rho V}=-w-\frac{w^2}{2},$$

which is −1.153. Your $S^*_{\rm wrong}/\rho$ vanishes in this limit, so your formula yields

$$\frac{\beta\mu_{ex}}{\rho V}=(1+w)\ln(1+w)-2w-w^2,$$

which is −1.219. One closure and one charging path have produced two answers. That is the symptom.

**Student:** Then why not blame (3)?

**Lecturer:** Because it follows from (5). Differentiate the expression for $g$ in (1), dropping the subscripts $\lambda$:

$$g\,\partial_\lambda(\beta u)=-\partial_\lambda h+(1+h)\,\partial_\lambda(\gamma+B).$$

With $h$, $\gamma$ and $B$ zero at $\lambda=0$, the total derivatives integrate to $\gamma+B-h$. The kernel $c_v$ is symmetric and independent of $\lambda$, so $\int h\,\partial_\lambda\gamma\,d^3r=\int\gamma\,\partial_\lambda h\,d^3r$, and this term contributes $h\gamma/2$. Integrating $h\,\partial_\lambda B$ by parts gives $hB$ and a remainder. The result is (3), with

$$S^*=\rho\int d^3r\int_0^1B_\lambda\,\partial_\lambda h_\lambda\,d\lambda.\tag{6}$$

**Student:** And I choose $h_\lambda=\lambda h$. Then (1) forces $\gamma_\lambda=\lambda\gamma$, and I get (4).

**Lecturer:** You get it by setting $B_\lambda=b(\lambda\gamma)$. That ends at $b(\gamma)$, whereas your bracket in (3) contains $b(s)$. Line (4) is the faulty one: it belongs to a closure whose argument is $\gamma$ itself.

Complete the path by scaling the tail too, $u_{a,\lambda}=\lambda u_a$. Then $s_\lambda=\lambda s$, and $B_\lambda=b(\lambda s)$ runs from zero to $B$. The potential along this path is

$$\beta u_\lambda=\lambda\gamma+b(\lambda s)-\ln(1+\lambda h),$$

which runs from zero to $\beta u$. Substituting $x=\lambda s$ in (6) gives the mended line:

$$\boxed{S^*=\rho\int\frac{h}{\gamma-\beta u_a}\left[\int_0^{\gamma-\beta u_a}b(x)\,dx\right]d^3r}\tag{7}$$

For closure (2) this is $S^*=\rho\int h\,\bar b(s)\,d^3r$, where

$$\bar b(s)=\left(1+\frac1s\right)\ln(1+s)-1-\frac s2,\qquad \bar b(0)=0.$$

In the dilute test, $S^*/\rho V=w\,\bar b(w)$. Subtracting it from your result restores $-w-w^2/2$.

**Student:** The well is shallower than $k_BT$. Can this matter in the liquid?

**Lecturer:** Subtract the two versions of (3):

$$\delta=\beta\mu_{ex}^{\rm wrong}-\beta\mu_{ex}=\rho\int h\left[\bar b(s)-\bar b(\gamma)\right]d^3r.$$

The integrand vanishes wherever $u_a=0$. The core contributes 0.917 and the surrounding well −0.392, so $\delta$ = 0.525.

| Star function | $\beta\mu_{ex}$ | $K_H$ (MPa) |
|---|---|---|
| Wrong, line (4) | −1.83 | 3.92 |
| Mended, line (7) | −2.35 | 2.32 |

**Student:** The core contributes? The tail there cannot change $h$.

**Lecturer:** It leaves $h$ unchanged, but it enters $s$, and hence the bridge function along the path. The tail's value inside the core is therefore a premise of the result, as are closure (2) and the linear path. On those premises, your slip makes the model's Henry constant too large by the factor $e^\delta$ = 1.69.